# Waiting Times for Thermal Release from an Exponential Trap Tail: test program

```python
"""Waiting times for thermal release from an exponential tail of traps.

Result under test: if depths E have density exp(-E/kTt)/kTt at capture and
the release rate is nu*exp(-E/kT), the waiting-time density obeys
    psi(t) -> alpha*Gamma(1+alpha)*nu**(-alpha)*t**(-1-alpha),  nu*t >> 1,
with alpha = T/Tt. Here T is the temperature, Tt the tail temperature,
nu the attempt frequency and k the Boltzmann constant.
Energies are in eV and times in seconds unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar
from scipy.special import gamma, gammainc

K_EV = const.k / const.e
X_NODES, X_WEIGHTS = np.polynomial.legendre.leggauss(800)

# Illustrative values for a film like amorphous In-Ga-Zn oxide
tail_width = 0.040          # kTt, eV
temperature = 300.0         # K
nu = 1.0e11                 # 1/s
edge_density = 1.0e20       # tail states, cm^-3 eV^-1
deep_density = 1.0e16       # flat deep states, cm^-3 eV^-1
deep_range = 1.5            # eV
mass_ratio = 0.34
permittivity = 10.0
field_MV_cm = 0.005
time_example = 1.0e-7       # s
injected = 1.0e14           # cm^-3
sheet_density = 1.0e12      # cm^-2
channel_nm = 3.0
capture_scale = 0.5         # eV, for depth-dependent capture

kT = K_EV * temperature
tail_temperature = tail_width / K_EV
alpha = temperature / tail_temperature


def integrate(function, top=3.0):
    """Gauss-Legendre integral over depth from 0 to top."""
    depth = 0.5 * top * (X_NODES + 1)
    return 0.5 * top * np.sum(X_WEIGHTS * function(depth))


def tail(depth):
    return np.exp(-depth / tail_width)


def release_rate(thermal_energy, frequency=nu):
    return lambda depth: frequency * np.exp(-depth / thermal_energy)


def waiting(weight, rate, time, top=3.0):
    """Waiting density from its definition, an average over depths."""
    total = integrate(lambda e: weight(e) * rate(e) * np.exp(-rate(e) * time), top)
    return total / integrate(weight, top)


def survival(weight, rate, time, top=3.0):
    total = integrate(lambda e: weight(e) * np.exp(-rate(e) * time), top)
    return total / integrate(weight, top)


def slope(weight, rate, time):
    """Logarithmic slope of the waiting density by central difference."""
    h = 1e-3
    up = waiting(weight, rate, time * np.exp(h))
    down = waiting(weight, rate, time * np.exp(-h))
    return np.log(up / down) / (2 * h)


def power_law(a, time, frequency=nu):
    return a * gamma(1 + a) * frequency**(-a) * time**(-1 - a)


def lower_gamma(s, x):
    return gammainc(s, x) * gamma(s)


# Closed forms, limiting law and slope, below and above the tail temperature
for a in (0.4, alpha, 1.3):
    rate = release_rate(a * tail_width)
    for scaled in (0.1, 1.0, 10.0, 1e3, 1e6):
        t = scaled / nu
        closed = a * nu * scaled**(-1 - a) * lower_gamma(1 + a, scaled)
        assert np.isclose(waiting(tail, rate, t), closed, rtol=1e-8)
        closed_survival = a * scaled**(-a) * lower_gamma(a, scaled)
        assert np.isclose(survival(tail, rate, t), closed_survival, rtol=1e-8)
    for scaled in (30.0, 1e3, 1e6):
        t = scaled / nu
        assert np.isclose(waiting(tail, rate, t), power_law(a, t), rtol=1e-8)
    # central-difference noise is far below this tolerance
    assert abs(slope(tail, rate, 1e4 / nu) + 1 + a) < 1e-6

rate_300 = release_rate(kT)
measured_slope = slope(tail, rate_300, time_example)
gaps = {s: 1 - waiting(tail, rate_300, s / nu) / power_law(alpha, s / nu)
        for s in (1.0, 3.0, 10.0)}

# Random depths and random waits
rng = np.random.default_rng(12345)
samples = 2_000_000
random_depth = rng.exponential(tail_width, samples)
random_wait = rng.exponential(1.0, samples) / rate_300(random_depth)
for scaled in (1e2, 1e3, 1e4):
    expected = gamma(1 + alpha) * scaled**(-alpha)
    observed = np.mean(random_wait > scaled / nu)
    assert abs(observed - expected) < 5 * np.sqrt(expected / samples)
late = random_wait[random_wait > 100 / nu]
sampled_alpha = 1 / np.mean(np.log(late * nu / 100))
sampled_error = sampled_alpha / np.sqrt(late.size)
assert abs(sampled_alpha - alpha) < 5 * sampled_error

# Depth that contributes most to releases at the example time
scaled_time = nu * time_example
peak = minimize_scalar(
    lambda e: e / tail_width + e / kT + scaled_time * np.exp(-e / kT),
    bounds=(0.0, 1.0), method="bounded", options={"xatol": 1e-10})
main_depth = kT * np.log(scaled_time / (1 + alpha))
assert abs(peak.x - main_depth) < 1e-5

# Controls: other depth distributions do not give this power law
gaussian = lambda e: np.exp(-0.5 * (e / 0.1)**2)
gauss_early = slope(gaussian, rate_300, 1e3 / nu)
gauss_late = slope(gaussian, rate_300, 1e6 / nu)
assert gauss_early - gauss_late > 0.2
flat = lambda e: np.ones_like(e)
flat_wait = waiting(flat, rate_300, time_example, deep_range)
assert np.isclose(flat_wait, kT / (deep_range * time_example), rtol=1e-8)


def mean_wait(thermal_energy, top, last_log_time):
    """Mean wait as the time integral of the survival probability."""
    log_time = np.linspace(-40.0, last_log_time, 3000)
    rate = release_rate(thermal_energy)
    values = [survival(tail, rate, np.exp(u) / nu, top) * np.exp(u) / nu
              for u in log_time]
    return np.trapezoid(values, log_time) if hasattr(np, "trapezoid") \
        else np.trapz(values, log_time)


# Tail followed only down to its crossing with the deep background
cut_depth = tail_width * np.log(edge_density / deep_density)
cut_time = np.exp(cut_depth / kT) / nu
cut_mean = (alpha / (1 - alpha) / nu
            * np.expm1(cut_depth * (1 / kT - 1 / tail_width))
            / (1 - np.exp(-cut_depth / tail_width)))
assert np.isclose(mean_wait(kT, cut_depth, cut_depth / kT + 6), cut_mean, rtol=1e-6)
assert np.isclose(mean_wait(2 * tail_width, 3.0, 30.0), 2 / nu, rtol=1e-6)
cut_ratio = (waiting(tail, rate_300, 10 * cut_time, cut_depth)
             / power_law(alpha, 10 * cut_time))
assert cut_ratio < 0.01

# Depth-dependent capture changes both the weight and the release rate
inverse = 1 / capture_scale
changed_alpha = (1 / tail_width + inverse) / (1 / kT + inverse)
changed_weight = lambda e: np.exp(-e * (1 / tail_width + inverse))
changed_rate = lambda e: nu * np.exp(-e * (1 / kT + inverse))
assert abs(slope(changed_weight, changed_rate, time_example)
           + 1 + changed_alpha) < 1e-6

# Capture cross-section implied by detailed balance
mass = mass_ratio * const.m_e


def band_density(temp):
    return 2 * (mass * const.k * temp / (2 * np.pi * const.hbar**2))**1.5


def thermal_speed(temp):
    return np.sqrt(8 * const.k * temp / (np.pi * mass))


cross_section = nu / (band_density(temperature) * thermal_speed(temperature))

# Deep background added to the tail
tail_total = edge_density * tail_width
deep_total = deep_density * deep_range
psi = waiting(tail, rate_300, time_example)
stay = survival(tail, rate_300, time_example)
psi_both = (tail_total * psi + deep_total * flat_wait) / (tail_total + deep_total)
deep_change = psi_both / psi - 1

# Trap filling
states_below = tail_total * np.exp(-main_depth / tail_width)
filling = injected / states_below
channel_density = sheet_density / (channel_nm * 1e-7)
channel_filling = channel_density / tail_total

# Barrier lowering by the field for a Coulomb trap (eV and nm)
coulomb = const.e / (4 * np.pi * const.epsilon_0 * permittivity) * 1e9
field_V_nm = field_MV_cm * 0.1
lowering = 2 * np.sqrt(coulomb * field_V_nm)
barrier = minimize_scalar(lambda r: coulomb / r + field_V_nm * r,
                          bounds=(0.1, 1000.0), method="bounded")
assert np.isclose(barrier.fun, lowering, rtol=1e-6)
lowered_rate = lambda e: nu * np.exp(-np.maximum(e - lowering, 0) / kT)
field_factor = waiting(tail, lowered_rate, time_example) / psi
assert np.isclose(field_factor, np.exp(-alpha * lowering / kT), rtol=1e-6)

# Neighbour traps to which tunnelling is at least as fast as thermal release.
# The deep trap's short decay length is used for every pair. Shallower states
# extend further, so the counts are low estimates and can be far too small.
decay_nm = const.hbar / np.sqrt(2 * mass * main_depth * const.e) * 1e9


def rival_neighbours(tunnel_frequency):
    def contribution(e):
        reach = 0.5 * decay_nm * (np.log(tunnel_frequency / nu)
                                  + np.minimum(e, main_depth) / kT)
        return edge_density * 1e-21 * tail(e) * 4 * np.pi / 3 * reach**3
    return integrate(contribution)


atomic_time = const.physical_constants["atomic unit of time"][0]

print(f"Tail width kTt: {tail_width:.3f} eV")
print(f"Tail temperature Tt: {tail_temperature:.1f} K")
print(f"Temperature T: {temperature:.0f} K")
print(f"Thermal energy kT: {kT:.5f} eV")
print(f"alpha = T/Tt: {alpha:.4f}")
print(f"Attempt frequency nu: {nu:.2e} 1/s")
print(f"Effective mass: {mass_ratio:.2f} electron masses")
print(f"Band density Nc: {band_density(temperature)*1e-6:.3e} cm^-3")
print(f"Mean thermal speed: {thermal_speed(temperature)*100:.3e} cm/s")
print(f"Implied capture cross-section: {cross_section*1e4:.3e} cm^2")
print(f"Example time: {time_example*1e6:.2f} us; nu*t: {scaled_time:.3e}")
print(f"Waiting density by quadrature: {psi:.5e} 1/s")
print(f"Waiting density by power law: {power_law(alpha, time_example):.5e} 1/s")
print(f"Waiting density, atomic units: {psi*atomic_time:.4e}")
print(f"Survival probability: {stay:.5e}")
print(f"Logarithmic slope by quadrature: {measured_slope:.5f}")
print(f"alpha from random waits: {sampled_alpha:.4f} +- {sampled_error:.4f}")
print(f"Dominant depth at example time: {main_depth:.4f} eV")
for s, gap in gaps.items():
    print(f"Relative shortfall from power law at nu*t={s:.0f}: {gap:.3e}")
print(f"Gaussian control (0.1 eV), slope at nu*t=1e3: {gauss_early:.3f}")
print(f"Gaussian control (0.1 eV), slope at nu*t=1e6: {gauss_late:.3f}")
for temp in (250.0, 350.0, 500.0):
    frequency = cross_section * band_density(temp) * thermal_speed(temp)
    value = waiting(tail, release_rate(K_EV * temp, frequency), time_example)
    print(f"At {temp:.0f} K: alpha {temp/tail_temperature:.4f}, "
          f"nu {frequency:.3e} 1/s, psi {value:.3e} 1/s")
print(f"Tail density at edge: {edge_density:.1e} cm^-3 eV^-1")
print(f"Total tail density: {tail_total:.2e} cm^-3")
print(f"Deep density: {deep_density:.1e} cm^-3 eV^-1 over {deep_range:.1f} eV")
print(f"Tail-background crossing depth: {cut_depth:.4f} eV")
print(f"Release time at crossing depth: {cut_time*1e6:.2f} us")
print(f"Mean wait, tail cut at crossing: {cut_mean*1e9:.3f} ns")
print(f"Cut tail / power law at 10 crossing times: {cut_ratio:.2e}")
print(f"Change of psi by deep background: {100*deep_change:.2f} %")
print(f"Injected density: {injected:.1e} cm^-3")
print(f"Tail states below dominant depth: {states_below:.3e} cm^-3")
print(f"Trap filling in weak injection, upper estimate at example time: {100*filling:.2f} %")
print(f"On-state sheet density: {sheet_density:.1e} cm^-2 in {channel_nm:.1f} nm")
print(f"On-state density / total tail density: {channel_filling:.3f}")
print(f"Lateral field: {field_MV_cm:.3f} MV/cm; permittivity: {permittivity:.0f}")
print(f"Coulomb barrier lowering, upper estimate: {lowering:.4f} eV")
print(f"Factor on psi from that lowering: {field_factor:.3f}")
print(f"Wavefunction decay length: {decay_nm:.3f} nm")
for f in (1e11, 1e13):
    print(f"Mean rival neighbours, low estimate, tunnel frequency {f:.0e} 1/s: "
          f"{rival_neighbours(f):.3f}")
print(f"Capture energy scale E1: {capture_scale:.2f} eV")
print(f"alpha with depth-dependent capture: {changed_alpha:.4f}")
print("success")
```

Printed output:

```
Tail width kTt: 0.040 eV
Tail temperature Tt: 464.2 K
Temperature T: 300 K
Thermal energy kT: 0.02585 eV
alpha = T/Tt: 0.6463
Attempt frequency nu: 1.00e+11 1/s
Effective mass: 0.34 electron masses
Band density Nc: 4.975e+18 cm^-3
Mean thermal speed: 1.845e+07 cm/s
Implied capture cross-section: 1.089e-15 cm^2
Example time: 0.10 us; nu*t: 1.000e+04
Waiting density by quadrature: 1.51100e+04 1/s
Waiting density by power law: 1.51100e+04 1/s
Waiting density, atomic units: 3.6549e-13
Survival probability: 2.33793e-03
Logarithmic slope by quadrature: -1.64630
alpha from random waits: 0.6484 +- 0.0021
Dominant depth at example time: 0.2252 eV
Relative shortfall from power law at nu*t=1: 6.253e-01
Relative shortfall from power law at nu*t=3: 1.347e-01
Relative shortfall from power law at nu*t=10: 2.375e-04
Gaussian control (0.1 eV), slope at nu*t=1e3: -1.460
Gaussian control (0.1 eV), slope at nu*t=1e6: -1.899
At 250 K: alpha 0.5386, nu 6.944e+10 1/s, psi 4.080e+04 1/s
At 350 K: alpha 0.7540, nu 1.361e+11 1/s, psi 5.298e+03 1/s
At 500 K: alpha 1.0772, nu 2.778e+11 1/s, psi 1.823e+02 1/s
Tail density at edge: 1.0e+20 cm^-3 eV^-1
Total tail density: 4.00e+18 cm^-3
Deep density: 1.0e+16 cm^-3 eV^-1 over 1.5 eV
Tail-background crossing depth: 0.3684 eV
Release time at crossing depth: 15.46 us
Mean wait, tail cut at crossing: 2.806 ns
Cut tail / power law at 10 crossing times: 2.38e-04
Change of psi by deep background: 3.89 %
Injected density: 1.0e+14 cm^-3
Tail states below dominant depth: 1.435e+16 cm^-3
Trap filling in weak injection, upper estimate at example time: 0.70 %
On-state sheet density: 1.0e+12 cm^-2 in 3.0 nm
On-state density / total tail density: 0.833
Lateral field: 0.005 MV/cm; permittivity: 10
Coulomb barrier lowering, upper estimate: 0.0170 eV
Factor on psi from that lowering: 0.654
Wavefunction decay length: 0.705 nm
Mean rival neighbours, low estimate, tunnel frequency 1e+11 1/s: 0.015
Mean rival neighbours, low estimate, tunnel frequency 1e+13 1/s: 0.206
Capture energy scale E1: 0.50 eV
alpha with depth-dependent capture: 0.6637
success
```
